Dear colleague,

A reactive drain bias network does not by itself make the upper and lower third-order intermodulation products (IM3) unequal. I show this on a model GaN HEMT amplifier whose bias network resonates at 10 MHz, beginning with a tempting argument that gives the wrong answer.

THE MODEL

The gate voltage is v = A(cos ω₁t + cos ω₂t), with ω₂ > ω₁ and Δ = ω₂ − ω₁. With u the signal part of the drain voltage, the drain current is

i = g₁v + g₂v² + g₃v³ + m v u,  u = −Z i.

All four coefficients are real. Z is the total impedance at the drain, transistor output conductance included. It equals a real R at both carriers, Z₂ at both second harmonics and Z_b at the beat frequency Δ. I keep terms up to A³ and take the carriers high enough above Δ that no other product of this order falls on the two IM3 frequencies. Phasors follow x(t) = Re(X e^{jωt}), so a positive reactance is inductive.

To first order u = −R g₁v. The second-order current is therefore G₂v², with G₂ = g₂ − m R g₁. Since v² contains amplitude A² at Δ and A²/2 at each second harmonic, the drain voltage acquires the phasors −G₂Z_bA² and −G₂Z₂A²/2 there.

The term m v u mixes these voltages back with the carriers. The upper product arises at ω₂ + Δ and 2ω₂ − ω₁, which are the same frequency; the lower one arises at ω₁ − Δ and 2ω₁ − ω₂. Subtracting Δ conjugates the beat phasor. Each mixing brings a factor 1/2, and v³ contributes 3A³/4, so the IM3 current phasors are

I_U = (A³/4)(c + b),  I_L = (A³/4)(c + b*),
c = 3g₃ − m G₂Z₂,  b = −2m G₂Z_b.

Below, one prime marks a real part and two primes an imaginary part: c = c′ + jc″, b = b′ + jb″.

The bias network sets Z_b as a parallel resonance:

Z_b = R_p/(1 + jq),  q = Q(f/f₀ − f₀/f),  f = Δ/2π.

The assumed parameters are g₁ = 0.3 A/V, g₂ = 0.05 A/V², g₃ = −0.01 A/V³, m = 0.002 A/V², R = 50 Ω, R_p = 200 Ω and Q = 5. All results below belong to this model. At a tone spacing of 9 MHz they give Z_b = (94.6 + j 99.9) Ω.

WRONG ATTEMPT: THE CONCLUSION OF THIS SECTION IS FALSE

Short the second harmonic, Z₂ = 0. Then c = 3g₃ is real. The beat impedance is reactive, so b″ is not zero. The reactance adds b″ to the upper product and takes b″ away from the lower one:

(W)  |I_U| ∝ |c + b′ + b″|,  |I_L| ∝ |c + b′ − b″|.

The level difference, upper minus lower, would be

D = 20 log₁₀(|c + b′ + b″| / |c + b′ − b″|) = 3.75 dB.

The bias network would thus be to blame, and any reactance at the beat frequency would produce an asymmetry whenever c + b′ is not zero.

THE SYMPTOM

Remove the cubic term as well, g₃ = 0, with the second harmonic still shorted. Now c = 0, and the two products are proportional to b and b*. A number and its conjugate have the same modulus, so the levels must be equal. Yet line (W) gives a difference of 31.4 dB at the same spacing. A formula that assigns different lengths to b and b* has mishandled a phase.

THE FAULTY LINE

It is line (W). The reactance contributes +jb″ to one product and −jb″ to the other. The attempt dropped the j and added a quadrature component as if it were in phase with c. For real c, the phasors c + b′ + jb″ and c + b′ − jb″ are mirror images in the real axis. They differ in phase when b″ ≠ 0, but their lengths agree.

THE MENDED DERIVATION

Let c be complex and write out both squared moduli:

|c + b|² = (c′ + b′)² + (c″ + b″)²,
|c + b*|² = (c′ + b′)² + (c″ − b″)².

Subtract:

|c + b|² − |c + b*|² = 4 c″b″ = 4 Im(c) Im(b).

The products are unequal if and only if both imaginary parts are nonzero. A reactive bias network meets one half of the condition; c must meet the other.

In this model the imaginary part of c comes from the second-harmonic reactance X₂ = Im Z₂, and that of b from X_b = Im Z_b:

c″ = −m G₂X₂,  b″ = −2m G₂X_b.

Hence

|c + b|² − |c + b*|² = 8 m²G₂² X₂X_b.

The prefactor is a square, so for nonzero m and G₂ the sign of the asymmetry is the sign of X₂X_b. The upper product is the stronger one when both reactances are inductive or both capacitive.

THE SIZE OF THE ERROR

With the second harmonic shorted, the correct difference is 0 dB at every spacing. The whole 3.75 dB of the wrong attempt at 9 MHz is error.

For comparison, replace the short by an assumed inductive termination Z₂ = jX₂ with X₂ = 100 Ω. Then c is complex, and the correct difference follows from

D = 10 log₁₀(|c + b|² / |c + b*|²).

The results, upper minus lower, are:

Spacing 9 MHz, X_b = 99.9 Ω
  line (W), Z₂ = 0: 3.75 dB
  correct, Z₂ = 0: 0 dB
  correct, Z₂ = jX₂: 0.372 dB

Spacing 10 MHz, X_b = 0
  line (W), Z₂ = 0: 0 dB
  correct, Z₂ = 0: 0 dB
  correct, Z₂ = jX₂: 0 dB

Spacing 11 MHz, X_b = −99.9 Ω
  line (W), Z₂ = 0: −3.67 dB
  correct, Z₂ = 0: 0 dB
  correct, Z₂ = jX₂: −0.358 dB

At resonance the beat impedance is real, so the products are equal even with a complex c. Across the resonance X_b changes sign while X₂ stays fixed, and the stronger product changes sides.

The bias network still matters when c is real. At 9 MHz with the second harmonic shorted, it raises both products by

20 log₁₀(|c + b|/|c|) = 2.15 dB

relative to a drain shorted at the beat frequency, where b = 0. That is a common rise in distortion, with no difference between the sides.

For your amplifier, within these premises, this suggests a clean test. Hold the bias network and tone spacing fixed off resonance, and change the second-harmonic termination from jX₂ to a short. The asymmetry must vanish although the bias network is as reactive as before.

With best regards,
your theorist